**Differential capacitance of a Child sheath with steady and with frozen ions**

The program examines $C=d\sigma/dV$, where $\sigma$ is the wall charge per area, $V$ the sheath voltage and $s$ the sheath thickness. The expected values are $\varepsilon_0/(3s)$ for steady ions at fixed supplied current and $\varepsilon_0/s$ for frozen ions with a moving electron edge. It integrates Poisson's equation and asserts that finite differences give the slow value, that the added charge has its centroid at $3s$ from the wall, and that displaced edges on two frozen ion profiles give the frozen value. A time-dependent ion-sheet model is asserted to reach the slow wall and terminal capacitances at 1 kHz and $\varepsilon_0/s$ at 300 MHz. The same model is asserted to agree with the edge-frame formula at $\omega s/u_0=1$, where $u_0$ is the ion entry speed. For 300 V and 0.50 mA/cm² the output shows 0.0985 and 0.2954 pF/cm² for the two ideal cases. A finite ion entry speed lowers the ratio of frozen to slow capacitance from 3 to about 2.6, and warm electrons lower it further to about 2.4. A simple collisional drag at 2 mTorr raises the slow value by about 3 %.

## Numerical check

```python
"""Differential capacitance C = d(sigma)/dV of a Child-law ion sheath.
Result under test: C = eps0/(3 s) for steady ions at fixed ion current,
and C = eps0/s for frozen ions when only the electron edge moves.
V: sheath voltage (positive), s: thickness, sigma = eps0*E_wall,
J: ion current density, M: ion mass, u0: ion entry (Bohm) speed,
n0: ion density at the edge. x runs from the edge towards the wall.
Scaled units of the dynamic model: length u0/w_pi (= Debye length),
time 1/w_pi, voltage Te; then J = n0 = eps0 = 1 and u0 = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq

e, eps0 = const.e, const.epsilon_0
M = 40 * const.atomic_mass
V0, J, Te = 300.0, 5.0, 3.0            # V, A/m^2, eV
pressure_mTorr, gas_T, cross_section = 2.0, 300.0, 5e-19


def integrate_child(voltage):
    """Poisson equation with ions from rest; returns s (m), E_wall (V/m)."""
    strength = J / eps0 * np.sqrt(M / (2 * e)) * 1e-6   # V^1.5/mm^2
    tiny = 1e-10                                        # regularizes edge, V

    def rhs(x, y):
        return [y[1], strength / np.sqrt(abs(y[0]) + tiny)]

    def reached(x, y):
        return y[0] - voltage
    reached.terminal = True
    sol = solve_ivp(rhs, [0, 50], [0, 0], method="DOP853", events=reached,
                    rtol=1e-11, atol=1e-13)
    return sol.t_events[0][0] * 1e-3, sol.y_events[0][0][1] * 1e3


# --- steady ions: finite differences of the integrated sheath ---
s, E_wall = integrate_child(V0)
h = 0.02
s_hi, E_hi = integrate_child(V0 * (1 + h))
s_lo, E_lo = integrate_child(V0 * (1 - h))
C_slow_numeric = eps0 * (E_hi - E_lo) / (2 * h * V0)
C_slow, C_frozen = eps0 / (3 * s), eps0 / s
s_law = np.sqrt(4 / 9 * eps0 * np.sqrt(2 * e / M) * V0**1.5 / J)
rho_wall = J / np.sqrt(2 * e * V0 / M)
assert abs(s / s_law - 1) < 1e-4
assert abs(E_wall * 3 * s / (4 * V0) - 1) < 1e-4
assert abs(C_slow_numeric / C_slow - 1) < 1e-3
assert abs(rho_wall / E_wall / C_slow_numeric - 1) < 1e-3


# --- centroid of the charge added by a slow voltage rise ---
def child_moments(voltage, thickness):
    amp = 4 / 9 * eps0 * voltage * thickness**(-4 / 3)
    opts = dict(weight="alg", wvar=(-2 / 3, 0))
    charge = amp * quad(lambda x: 1.0, 0, thickness, **opts)[0]
    moment = amp * quad(lambda x: thickness - x, 0, thickness, **opts)[0]
    middle = amp * (thickness - s / 2)**(-2 / 3)   # density at z = s/2
    return charge, moment, middle


hi = child_moments(V0 * (1 + h), s_hi)
lo = child_moments(V0 * (1 - h), s_lo)
centroid = (hi[1] - lo[1]) / (hi[0] - lo[0])
middle_slope = np.log(hi[2] / lo[2]) / np.log((1 + h) / (1 - h))
assert abs(centroid / (3 * s) - 1) < 2e-3
assert middle_slope < 0


# --- frozen Child profile: electrons cover a thin layer at the edge ---
def frozen_child(q_edge):
    q = np.linspace(q_edge, 1, 100001)          # x = s q^3
    x, dx_dq = s * q**3, 3 * s * q**2
    density = 4 / 9 * V0 * s**(-4 / 3) * x**(-2 / 3)
    field = cumulative_trapezoid(density * dx_dq, q, initial=0)
    return field[-1], np.trapezoid(field * dx_dq, q) if hasattr(
        np, "trapezoid") else np.trapz(field * dx_dq, q)


Ea, Va = frozen_child(0.01)
Eb, Vb = frozen_child(0.02)
C_frozen_numeric = eps0 * (Ea - Eb) / (Va - Vb)
assert abs(C_frozen_numeric / C_frozen - 1) < 1e-3

# --- scaled sheath with finite entry speed ---
u0 = np.sqrt(e * Te / M)
n0 = J / (e * u0)
w_pi = np.sqrt(n0 * e**2 / (eps0 * M))
debye = u0 / w_pi
eta = V0 / Te


def static_sheath(ratio):
    """Wall speed, transit time, thickness in scaled units."""
    speed = np.sqrt(1 + 2 * ratio)
    transit = np.sqrt(2 * (speed - 1))
    return speed, transit, transit + transit**3 / 6


speed_w, transit_w, s_fin = static_sheath(eta)


def frozen_smooth(edge):
    x = np.linspace(edge, s_fin, 200001)
    r = 2 * np.sqrt(2)
    tau = r * np.sinh(np.arcsinh(3 * np.maximum(x, 0) / r) / 3)
    field = cumulative_trapezoid(1 / (1 + tau**2 / 2), x, initial=0)
    return field[-1], cumulative_trapezoid(field, x)[-1]


Eo, Vo = frozen_smooth(-0.01)
Ei, Vi = frozen_smooth(0.01)
assert abs((Eo - Ei) / (Vo - Vi) * s_fin - 1) < 1e-3

# --- ion sheets followed in time while the edge oscillates ---
nodes, weights = np.polynomial.legendre.leggauss(600)


def dynamic_capacitance(ratio, omega):
    """Complex wall and terminal capacitance times s/eps0."""
    _, transit, thick = static_sheath(ratio)
    amp = 1e-3 * min(1 / omega, thick)

    def position(t, tau):
        """Distance from wall of the ion that entered a time tau ago."""
        t_in = t - tau
        c_in, s_in = np.cos(omega * t_in), np.sin(omega * t_in)
        push = ((c_in - np.cos(omega * t)) / omega**2
                - s_in * tau / omega - c_in * tau**2 / 2)
        return thick + amp * c_in - tau - tau**3 / 6 - amp * push

    count = 16
    times = 2 * np.pi * np.arange(count) / (count * omega)
    fields, volts = [], []
    for t in times:
        last = brentq(lambda tau: position(t, tau), 0.5 * transit,
                      1.5 * transit, xtol=1e-14, rtol=1e-14)
        fields.append(last + amp * (np.cos(omega * t)
                                    - np.cos(omega * (t - last))))
        tau = last * (nodes + 1) / 2
        inflow = 1 - amp * omega * np.sin(omega * (t - tau))
        volts.append(last / 2 * np.sum(weights * position(t, tau) * inflow))
    phase = 2 / count * np.exp(-1j * omega * times)
    field1, volt1 = np.dot(phase, fields), np.dot(phase, volts)
    return field1 / volt1 * thick, amp / volt1 * thick


freqs_MHz = [0.001, 0.1, 1.0, 13.56, 60.0, 300.0]
response = [dynamic_capacitance(eta, 2e6 * np.pi * f / w_pi)
            for f in freqs_MHz]
slow_wall = s_fin / (speed_w * transit_w)       # rho_wall/E_wall
slow_terminal = s_fin / transit_w               # e n0/E_wall
assert abs(response[0][0].real / slow_wall - 1) < 0.01
assert abs(response[0][1].real / slow_terminal - 1) < 0.01
assert abs(response[-1][0] - 1) < 0.02
assert abs(response[-1][1] - 1) < 0.02

# Child limit, edge frame argument, at theta = omega*s/u0 = 1 and 10
lag = []
for theta in (1.0, 10.0):
    thick = static_sheath(1e5)[2]
    found = dynamic_capacitance(1e5, theta / thick)[0]
    formula = (1 + 2j * theta) / (1 + 0.5j * theta) / 3
    lag.append((theta, found, formula))
assert abs(lag[0][1] / lag[0][2] - 1) < 0.03


# --- neglected effects: warm electrons and ion collisions ---
def warm_electrons(start):
    """Boltzmann electrons; returns slow and frozen C times debye/eps0."""
    def field(p):
        return np.sqrt(2 * (np.sqrt(1 + 2 * p) - 1 + np.exp(-p) - 1))

    def rhs(x, y):
        electrons = np.exp(-y[0])
        return [y[1], 1 / np.sqrt(1 + 2 * y[0]) - electrons,
                electrons - y[2]**2]

    def reached(x, y):
        return y[0] - eta
    reached.terminal = True
    sol = solve_ivp(rhs, [0, 500], [start, field(start), 1.0],
                    events=reached, method="DOP853", rtol=1e-10, atol=1e-12)
    slow = (field(eta + 0.1) - field(eta - 0.1)) / 0.2
    return slow, sol.y_events[0][0][2]


warm_slow, warm_frozen = warm_electrons(0.01)
assert abs(warm_electrons(0.02)[1] / warm_frozen - 1) < 0.01

p_gas = pressure_mTorr * 1e-3 * const.torr
free_path = const.k * gas_T / (p_gas * cross_section)


def drag_sheath(inverse_path, target):
    def rhs(x, y):                               # potential, field, speed
        return [y[1], 1 / y[2], y[1] / y[2] - y[2] * inverse_path]

    def reached(x, y):
        return y[0] - target
    reached.terminal = True
    sol = solve_ivp(rhs, [0, 500], [0, 0, 1.0], events=reached,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return sol.t_events[0][0], sol.y_events[0][0][1]


def drag_capacitance(inverse_path):
    up = drag_sheath(inverse_path, eta * 1.01)[1]
    down = drag_sheath(inverse_path, eta * 0.99)[1]
    return (up - down) / (0.02 * eta)


C_free, C_drag = drag_capacitance(0.0), drag_capacitance(debye / free_path)
s_drag = drag_sheath(debye / free_path, eta)[0]
assert abs(C_free * speed_w * transit_w - 1) < 1e-3

# --- one per cent voltage rise ---
dV = 0.01 * V0
s_new, E_new = integrate_child(V0 + dV)
shift_frozen = np.sqrt(s**2 + 2 * eps0 * dV / (e * n0)) - s
charge_frozen = e * n0 * shift_frozen
w_pe = np.sqrt(n0 * e**2 / (eps0 * const.m_e))
pF = 1e8                                         # F/m^2 -> pF/cm^2

print(f"Voltage {V0:.0f} V, ion current {J*0.1:.2f} mA/cm2, ion mass 40 u")
print(f"Electron temperature {Te:.1f} eV")
print(f"Child thickness s = {s*1e3:.3f} mm")
print(f"Wall field = {E_wall*1e-5:.3f} kV/cm")
print(f"Wall charge sigma = {eps0*E_wall*pF:.2f} pC/cm2")
print(f"Slow C, eps0/(3s) = {C_slow*pF:.4f} pF/cm2")
print(f"Slow C, finite difference = {C_slow_numeric*pF:.4f} pF/cm2")
print(f"Frozen C, eps0/s = {C_frozen*pF:.4f} pF/cm2")
print(f"Frozen C, displaced edge = {C_frozen_numeric*pF:.4f} pF/cm2")
print(f"Slow added-charge centroid / s = {centroid/s:.4f}")
print(f"dln(density)/dlnV at fixed z=s/2: {middle_slope:.3f}")
print(f"Voltage rise = {dV:.1f} V")
print(f" slow: edge shift {(s_new-s)*1e6:.2f} um,"
      f" charge {eps0*(E_new-E_wall)*pF:.4f} pC/cm2")
print(f" frozen: edge shift {shift_frozen*1e6:.2f} um,"
      f" charge {charge_frozen*pF:.4f} pC/cm2")
print(f"Entry speed u0 = {u0:.0f} m/s")
print(f"Edge density n0 = {n0*1e-6:.3e} cm-3")
print(f"Debye length = {debye*1e3:.4f} mm")
print(f"u0/(2 pi s) = {u0/(2*np.pi*s)*1e-3:.1f} kHz")
print(f"Ion transit time, finite u0 = {transit_w/w_pi*1e6:.4f} us")
print(f"Edge ion plasma frequency = {w_pi/(2e6*np.pi):.3f} MHz")
print(f"Edge electron plasma frequency = {w_pe/(2e6*np.pi):.0f} MHz")
print(f"Finite-u0 thickness s1 = {s_fin*debye*1e3:.3f} mm")
print(f"Finite-u0 slow wall C = {slow_wall:.4f} eps0/s1"
      f" = {slow_wall*eps0/(s_fin*debye)*pF:.4f} pF/cm2")
print(f"Finite-u0 slow terminal C = {slow_terminal:.3f} eps0/s1")
print(f"Density ratio n0/n_wall = {speed_w:.2f}")
print("Dynamic C in eps0/s1: f (MHz), wall Re, Im, terminal Re, Im")
for f, (wall, term) in zip(freqs_MHz, response):
    print(f" {f:8.3f} {wall.real:8.4f} {wall.imag:8.4f}"
          f" {term.real:8.4f} {term.imag:8.4f}")
print("Child limit (V/Te=1e5), C in eps0/s: theta, model, formula")
for theta, found, formula in lag:
    print(f" {theta:4.0f}  {found:.4f}  {formula:.4f}")
print(f"Warm electrons: slow C = {warm_slow*eps0/debye*pF:.4f} pF/cm2")
print(f"Warm electrons: frozen C = {warm_frozen*eps0/debye*pF:.4f} pF/cm2")
print(f"Warm electrons: frozen/slow = {warm_frozen/warm_slow:.3f}")
print(f"Gas {pressure_mTorr:.0f} mTorr, {gas_T:.0f} K,"
      f" cross-section {cross_section:.0e} m2")
print(f"Ion mean free path = {free_path*1e3:.1f} mm")
print(f"Drag changes slow C by {100*(C_drag/C_free-1):.1f} %")
print(f"Drag changes thickness by {100*(s_drag/s_fin-1):.1f} %")
print("verified")
```

Output:

```
Voltage 300 V, ion current 0.50 mA/cm2, ion mass 40 u
Electron temperature 3.0 eV
Child thickness s = 2.997 mm
Wall field = 1.335 kV/cm
Wall charge sigma = 118.17 pC/cm2
Slow C, eps0/(3s) = 0.0985 pF/cm2
Slow C, finite difference = 0.0985 pF/cm2
Frozen C, eps0/s = 0.2954 pF/cm2
Frozen C, displaced edge = 0.2954 pF/cm2
Slow added-charge centroid / s = 2.9997
dln(density)/dlnV at fixed z=s/2: -1.000
Voltage rise = 3.0 V
 slow: edge shift 22.45 um, charge 0.2943 pC/cm2
 frozen: edge shift 4.76 um, charge 0.8856 pC/cm2
Entry speed u0 = 2690 m/s
Edge density n0 = 1.160e+10 cm-3
Debye length = 0.1195 mm
u0/(2 pi s) = 142.9 kHz
Ion transit time, finite u0 = 0.2281 us
Edge ion plasma frequency = 3.581 MHz
Edge electron plasma frequency = 967 MHz
Finite-u0 thickness s1 = 3.309 mm
Finite-u0 slow wall C = 0.3804 eps0/s1 = 0.1018 pF/cm2
Finite-u0 slow terminal C = 5.392 eps0/s1
Density ratio n0/n_wall = 14.18
Dynamic C in eps0/s1: f (MHz), wall Re, Im, terminal Re, Im
    0.001   0.3804   0.0036   5.3924  -0.0170
    0.100   0.4989   0.3168   4.8535  -1.5055
    1.000   1.3242   0.1098   0.9651  -1.1764
   13.560   0.9270  -0.0688   0.9775   0.0066
   60.000   1.0199   0.0073   0.9996  -0.0006
  300.000   0.9985   0.0040   1.0000   0.0000
Child limit (V/Te=1e5), C in eps0/s: theta, model, formula
    1  0.5343+0.3994j  0.5333+0.4000j
   10  1.2978+0.1864j  1.2949+0.1923j
Warm electrons: slow C = 0.1059 pF/cm2
Warm electrons: frozen C = 0.2505 pF/cm2
Warm electrons: frozen/slow = 2.367
Gas 2 mTorr, 300 K, cross-section 5e-19 m2
Ion mean free path = 31.1 mm
Drag changes slow C by 3.4 %
Drag changes thickness by -0.5 %
verified
```
